**Oxide growth with first-order loss of the oxidant**

The program tests the law cosh(x/L) = cosh(x0/L) + Gt/L², where x is the oxide thickness, x0 its starting value, L = √(D/k) the loss length and G = DC*/N. D is the diffusivity, k the loss rate, C* the dissolved surface concentration and N the number of oxidant particles per unit volume of oxide. Finite-difference fluxes, integrated in time, are asserted to reproduce the law, the amount of oxidant lost and the slope L tanh(x/2L); the largest relative error in thickness is 2.2e-5. Further assertions cover a finite interface reaction, a control without loss that stays parabolic, and the flux of O₂ formed from lost atoms. A spectral solution of the full moving-boundary problem gives a scaled delay of 0.9664, against 0.9665 from the first-order formula. For the rough silicon example the output shows 9.9 nm after 100 s and 16.6 nm after 1000 s. It also shows that returned O₂ matches the direct flux at 4.4 L for an ordinary molecular reaction and at 3.3 L for a fivefold faster one. With this O₂ included, the example has no logarithmic regime.

## Numerical verification

```python
"""Oxide growth with first-order loss of the oxidant inside the oxide.

Result under test: cosh(x/L) = cosh(x0/L) + G t / L^2
  x   oxide thickness, x0 its starting value, t time
  L   loss length sqrt(D/k); D diffusivity, k first-order loss rate
  G   D*C/N; C dissolved oxidant concentration at the outer surface,
      N oxidant particles built into unit volume of oxide
  h   D/ks, length that measures a finite interface reaction rate ks
Internal units: nm and s. Concentration profiles are scaled by C.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough inputs: atomic oxygen on silicon near 900 C, low pressure
D_cm, C_cm, L = 1e-9, 5e17, 3.0
density, molar_mass = 2.2, 60.08          # SiO2, g/cm3 and g/mol
temperature = 1173.0                      # K
p_atom, p_molecule = 0.01, 10.0           # Torr, O and O2
h_atom = 0.5                              # nm, about one jump length
capture_radius = 0.3                      # nm, O + O recombination
h_mol_slow, h_mol_fast = 100.0, 20.0      # nm, D/ks for O2
G_mol_atm = 0.6                           # nm2/s, D*C/N for O2 at 1 atm

D = D_cm * 1e14
C = C_cm * 1e-21
N_cm = 2 * density * const.N_A / molar_mass
N = N_cm * 1e-21
G = D * C / N
k_loss = D / L**2


def layer(x, inv_L2, h=0.0, surface=1.0, source=None, n=600):
    """Finite differences for c'' = c*inv_L2 - source on 0..x.

    Returns the profile, the flux in at 0 and the flux out at x
    (both divided by the diffusivity)."""
    d = x / n
    s = np.zeros(n + 1) if source is None else source
    band = np.zeros((3, n + 1))
    band[1, :] = 2 + d * d * inv_L2
    band[0, 2:] = -1
    band[2, :-1] = -1
    rhs = d * d * s
    band[1, 0], rhs[0] = 1, surface
    if h == 0:
        band[1, n], band[2, n - 1], rhs[n] = 1, 0, 0
    else:
        band[1, n] = 1 + d / h + d * d * inv_L2 / 2
        rhs[n] = d * d * s[n] / 2
    c = solve_banded((1, 1), band, rhs)
    flux_in = (c[0] - c[1]) / d + d / 2 * (c[0] * inv_L2 - s[0])
    flux_out = (c[-2] - c[-1]) / d - d / 2 * (c[-1] * inv_L2 - s[-1])
    return c, flux_in, flux_out


def grow_numerically(times, inv_L2, h=0.0):
    """Thickness and lost oxidant (per area, over N) from numerical fluxes."""
    def rates(t, y):
        x = np.sqrt(y[0])
        c, _, flux_out = layer(x, inv_L2, h)
        total = (c.sum() - 0.5 * (c[0] + c[-1])) * x / (len(c) - 1)
        return [2 * x * G * flux_out, G * total * inv_L2]
    sol = solve_ivp(rates, (0, times[-1]), [1e-6, 0], method="DOP853",
                    t_eval=times, rtol=1e-8, atol=1e-10)
    assert sol.success
    return np.sqrt(sol.y[0]), sol.y[1]


def thickness(t, x0=0.0):
    return L * np.arccosh(np.cosh(x0 / L) + G * t / L**2)


def thickness_finite_reaction(t, h):
    def excess(x):
        u = x / L
        return L**2 * (np.cosh(u) - 1) + h * L * np.sinh(u) - G * t
    return brentq(excess, 0, 20 * L)


def returned_flux(x, h_mol):
    """Atoms brought back to the interface as O2, flux over D*C."""
    u = x / L
    return (1 - u / np.sinh(u)) / (x + h_mol)


# Profile fluxes, with perfect and with finite interface reaction
for x in (0.5, 3.0, 10.0, 18.0):
    u = x / L
    c, flux_in, flux_out = layer(x, 1 / L**2)
    assert abs(flux_out * L * np.sinh(u) - 1) < 5e-4
    assert abs(flux_in * L * np.tanh(u) - 1) < 5e-4
    assert abs(flux_out / flux_in * np.cosh(u) - 1) < 5e-4
    _, _, flux_h = layer(x, 1 / L**2, h_atom)
    assert abs(flux_h * (L * np.sinh(u) + h_atom * np.cosh(u)) - 1) < 5e-4
    for h_mol in (h_mol_slow, h_mol_fast):
        _, _, back = layer(x, 0.0, h_mol, 0.0, c / L**2)
        assert abs(back / returned_flux(x, h_mol) - 1) < 1e-3

# Growth law, lost amount, limits and logarithmic slope
times = np.array([0.01, 1, 10, 95, 100, 105, 950, 1000, 1050, 10000.0])
x_num, lost_num = grow_numerically(times, 1 / L**2)
growth_error = np.max(np.abs(x_num / thickness(times) - 1))
assert growth_error < 5e-4
lost_formula = L * np.sinh(x_num / L) - x_num
assert np.allclose(lost_num[1:], lost_formula[1:], rtol=2e-3)
assert abs(x_num[0] / np.sqrt(2 * G * times[0]) - 1) < 2e-3
assert abs(x_num[-1] - L * np.log(2 * G * times[-1] / L**2)) < 0.01
assert abs((x_num[-1] - x_num[7]) / (L * np.log(10)) - 1) < 0.01
for low, mid, high in ((3, 4, 5), (6, 7, 8)):
    slope = (x_num[high] - x_num[low]) / np.log(times[high] / times[low])
    assert abs(slope / (L * np.tanh(x_num[mid] / (2 * L))) - 1) < 3e-3

# Starting oxide: numerical time between two thicknesses
x_start, x_end = 1.0, 9.0
nodes, weights = np.polynomial.legendre.leggauss(20)
x_nodes = x_start + (x_end - x_start) * (nodes + 1) / 2
interval = sum(w / (G * layer(x, 1 / L**2)[2])
               for w, x in zip(weights, x_nodes)) * (x_end - x_start) / 2
assert abs(thickness(interval, x_start) - x_end) < 2e-3

# Finite interface reaction keeps the logarithmic slope
late = np.array([10.0, 1000.0, 10000.0])
x_h, _ = grow_numerically(late, 1 / L**2, h_atom)
for t, x in zip(late, x_h):
    assert abs(x / thickness_finite_reaction(t, h_atom) - 1) < 5e-4
assert abs((x_h[2] - x_h[1]) / (L * np.log(10)) - 1) < 0.01
late_shift = L * np.log(1 + h_atom / L)
assert abs(x_num[-1] - x_h[2] - late_shift) < 0.01

# Control: without loss the growth stays parabolic
x_free, _ = grow_numerically(late, 0.0)
assert abs(x_free[2] / x_free[1] - np.sqrt(10)) < 1e-3


def moving_boundary_time(eps, u0, u1, n=16):
    """Full time-dependent problem, lengths in L, times in 1/k, eps = C/N."""
    j = np.arange(n + 1)
    p = np.cos(np.pi * j / n)
    w = np.where((j == 0) | (j == n), 2.0, 1.0) * (-1.0) ** j
    diff = np.outer(w, 1 / w) / (p[:, None] - p[None, :] + np.eye(n + 1))
    diff -= np.diag(diff.sum(axis=1))
    diff *= 2
    y = (1 + p) / 2
    diff2 = diff @ diff

    def rates(t, state):
        u = state[-1]
        c = np.concatenate(([0.0], state[:-1], [1.0]))
        slope = diff @ c
        speed = -eps * slope[0] / u
        change = diff2 @ c / u**2 + y * speed / u * slope - c
        return np.append(change[1:-1], speed)

    def reached(t, state):
        return state[-1] - u1
    reached.terminal = True
    start = np.sinh(u0 * (1 - y)) / np.sinh(u0)
    sol = solve_ivp(rates, (0, 3 * np.cosh(u1) / eps),
                    np.append(start[1:-1], u0), method="Radau",
                    events=reached, rtol=1e-9, atol=1e-11)
    return sol.t_events[0][0]


eps_test, u0, u1 = 0.01, 0.5, 3.0
t_full = moving_boundary_time(eps_test, u0, u1)
delay_full = t_full - (np.cosh(u1) - np.cosh(u0)) / eps_test
delay_formula = (u1 / np.tanh(u1) - u0 / np.tanh(u0)) / 2
assert abs(delay_full / delay_formula - 1) < 0.02


def flux_with_pairs(x, pair_strength):
    """Interface flux over D*C with additional second-order loss."""
    def equations(z, y):
        return np.vstack((y[1], y[0] / L**2 + pair_strength * y[0]**2))

    def ends(ya, yb):
        return np.array([ya[0] - 1, yb[0]])
    z = np.linspace(0, x, 200)
    guess = np.vstack((1 - z / x, -np.ones_like(z) / x))
    sol = solve_bvp(equations, ends, z, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    return -sol.y[1, -1]


x100 = thickness(100.0)
u100 = x100 / L
pair_strength = 8 * np.pi * capture_radius * C
flux_plain = flux_with_pairs(x100, 0.0)
assert abs(flux_plain * L * np.sinh(u100) - 1) < 1e-4
flux_pairs = flux_with_pairs(x100, pair_strength)


def thickness_with_molecules(t_list, h_mol):
    """Direct atoms plus returned O2 plus ambient O2."""
    ambient = G_mol_atm * p_molecule / 760

    def rate(t, s):
        x = np.sqrt(s[0])
        direct = G / (L * np.sinh(x / L))
        extra = G * returned_flux(x, h_mol) + ambient / (x + h_mol)
        return [2 * x * (direct + extra)]
    sol = solve_ivp(rate, (0, t_list[-1]), [1e-6], t_eval=t_list,
                    method="DOP853", rtol=1e-8, atol=1e-10)
    assert sol.success
    return np.sqrt(sol.y[0])


def return_ratio(x, h_mol):
    return returned_flux(x, h_mol) * L * np.sinh(x / L)


def equal_thickness(h_mol):
    return brentq(lambda x: return_ratio(x, h_mol) - 1, L, 10 * L)


shown = np.array([1.0, 10.0, 100.0, 1000.0])
slow = thickness_with_molecules(shown, h_mol_slow)
fast = thickness_with_molecules(shown, h_mol_fast)
atom_mass = 15.999 * const.atomic_mass
pressure = p_atom * const.torr
supply = pressure / np.sqrt(2 * np.pi * atom_mass * const.k * temperature)
supply_cm = supply * 1e-4
uptake_cm = D_cm * C_cm / (L * 1e-7 * np.tanh(u100))

print(f"inputs: D = {D_cm:.1e} cm2/s, C* = {C_cm:.1e} cm^-3, L = {L:.1f} nm")
print(f"inputs: SiO2 density {density} g/cm3, molar mass {molar_mass} g/mol")
print(f"inputs: T = {temperature:.0f} K, O {p_atom} Torr, O2 {p_molecule} Torr")
print(f"oxygen atoms per oxide volume N = {N_cm:.3e} cm^-3")
print(f"C*/N = {C / N:.2e}; loss rate k = {k_loss:.3e} 1/s")
print(f"G = {G:.4f} nm2/s, B = 2G = {2 * G:.4f} nm2/s")
print(f"time scale L^2/G = {L**2 / G:.3f} s")
print(f"log growth per decade of time L ln10 = {L * np.log(10):.3f} nm")
for t in shown:
    x = thickness(t)
    u = x / L
    print(f"t = {t:.0f} s: Gt/L^2 = {G * t / L**2:.4f}, x = {x:.3f} nm, "
          f"x/L = {u:.3f}")
    print(f"  parabolic law {np.sqrt(2 * G * t):.3f} nm, "
          f"log law {L * np.log(2 * G * t / L**2):.3f} nm")
    print(f"  slope dx/dln t = {L * np.tanh(u / 2):.3f} nm, "
          f"fraction arriving = {1 / np.cosh(u):.4f}")
print(f"growth rate at 100 s = {G / (L * np.sinh(u100)):.4f} nm/s")
print(f"lost oxidant/N by 100 s = {L * np.sinh(u100) - x100:.2f} nm of oxide")
print(f"largest relative error of cosh law vs numerics = {growth_error:.1e}")
print(f"moving boundary, C*/N = {eps_test}, x/L from {u0} to {u1}:")
print(f"  delay times k: full {delay_full:.4f}, formula {delay_formula:.4f}")
delay = L**2 / (2 * D) * (u100 / np.tanh(u100) - 1)
print(f"quasi-steady delay in example by 100 s = {delay:.2e} s")
print(f"start from {x_start:.0f} nm oxide: x(100 s) = "
      f"{thickness(100.0, x_start):.3f} nm")
print(f"finite reaction h = {h_atom} nm: x(100 s) = "
      f"{thickness_finite_reaction(100.0, h_atom):.3f} nm")
print(f"  late thickness shift L ln(1+h/L) = {late_shift:.3f} nm")
print(f"pair recombination, capture radius {capture_radius} nm:")
print(f"  pair/first-order loss rate at surface = {pair_strength * L**2:.4f}")
print(f"  interface flux change at 100 s thickness = "
      f"{100 * (flux_pairs / flux_plain - 1):.2f} %")
print(f"gas supply of O = {supply_cm:.2e} 1/(cm2 s)")
print(f"uptake at 100 s = {uptake_cm:.2e} 1/(cm2 s), "
      f"uptake/supply = {uptake_cm / supply_cm:.1e}")
print(f"O2 input: D*C/N at 1 atm = {G_mol_atm} nm2/s")
for name, h_mol, xs in (("ordinary", h_mol_slow, slow),
                        ("fast", h_mol_fast, fast)):
    ambient_rate = G_mol_atm * p_molecule / 760 / (x100 + h_mol)
    print(f"{name} O2 reaction, h2 = {h_mol:.0f} nm:")
    print(f"  ambient O2 rate at 100 s thickness = {ambient_rate:.2e} nm/s")
    print(f"  returned/direct flux there = {return_ratio(x100, h_mol):.3f}")
    x_eq = equal_thickness(h_mol)
    print(f"  returned = direct at x = {x_eq:.2f} nm = {x_eq / L:.2f} L")
    print("  x with O2 at 1, 10, 100, 1000 s = "
          + ", ".join(f"{x:.3f}" for x in xs) + " nm")
print("tests ok")
```

Printed output:

```
inputs: D = 1.0e-09 cm2/s, C* = 5.0e+17 cm^-3, L = 3.0 nm
inputs: SiO2 density 2.2 g/cm3, molar mass 60.08 g/mol
inputs: T = 1173 K, O 0.01 Torr, O2 10.0 Torr
oxygen atoms per oxide volume N = 4.410e+22 cm^-3
C*/N = 1.13e-05; loss rate k = 1.111e+04 1/s
G = 1.1337 nm2/s, B = 2G = 2.2674 nm2/s
time scale L^2/G = 7.939 s
log growth per decade of time L ln10 = 6.908 nm
t = 1 s: Gt/L^2 = 0.1260, x = 1.490 nm, x/L = 0.497
  parabolic law 1.506 nm, log law -4.136 nm
  slope dx/dln t = 0.730 nm, fraction arriving = 0.8881
t = 10 s: Gt/L^2 = 1.2597, x = 4.366 nm, x/L = 1.455
  parabolic law 4.762 nm, log law 2.772 nm
  slope dx/dln t = 1.865 nm, fraction arriving = 0.4425
t = 100 s: Gt/L^2 = 12.5966, x = 9.905 nm, x/L = 3.302
  parabolic law 15.058 nm, log law 9.680 nm
  slope dx/dln t = 2.787 nm, fraction arriving = 0.0735
t = 1000 s: Gt/L^2 = 125.9661, x = 16.611 nm, x/L = 5.537
  parabolic law 47.617 nm, log law 16.587 nm
  slope dx/dln t = 2.976 nm, fraction arriving = 0.0079
growth rate at 100 s = 0.0279 nm/s
lost oxidant/N by 100 s = 30.77 nm of oxide
largest relative error of cosh law vs numerics = 2.2e-05
moving boundary, C*/N = 0.01, x/L from 0.5 to 3.0:
  delay times k: full 0.9664, formula 0.9665
quasi-steady delay in example by 100 s = 1.04e-04 s
start from 1 nm oxide: x(100 s) = 9.917 nm
finite reaction h = 0.5 nm: x(100 s) = 9.442 nm
  late thickness shift L ln(1+h/L) = 0.462 nm
pair recombination, capture radius 0.3 nm:
  pair/first-order loss rate at surface = 0.0339
  interface flux change at 100 s thickness = -0.96 %
gas supply of O = 2.56e+18 1/(cm2 s)
uptake at 100 s = 1.67e+15 1/(cm2 s), uptake/supply = 6.5e-04
O2 input: D*C/N at 1 atm = 0.6 nm2/s
ordinary O2 reaction, h2 = 100 nm:
  ambient O2 rate at 100 s thickness = 7.18e-05 nm/s
  returned/direct flux there = 0.280
  returned = direct at x = 13.31 nm = 4.44 L
  x with O2 at 1, 10, 100, 1000 s = 1.491, 4.379, 10.283, 22.374 nm
fast O2 reaction, h2 = 20 nm:
  ambient O2 rate at 100 s thickness = 2.64e-04 nm/s
  returned/direct flux there = 1.029
  returned = direct at x = 9.83 nm = 3.28 L
  x with O2 at 1, 10, 100, 1000 s = 1.492, 4.425, 11.452, 35.652 nm
tests ok
```
